# Cubic indentation law of a point-loaded circular membrane without pretension: verification in Python

```python
"""Point-indented circular membrane, clamped edge, no initial stress.

Result under test, for Poisson ratio nu = 1/3:
    F = pi E h w0^3 / (3 a^2),  w(r) = w0 (1 - (r/a)^(2/3)),  u(r) = 0
F force, E Young modulus, h thickness, a radius, w0 central depth,
w depth, u radial displacement. N_r and N_t are radial and hoop
forces per length. The numerical solver minimises the elastic energy
over u and w; it uses neither the balance equations nor the power law.
Solver units: length a, force per length E h, force E h a.
"""
import numpy as np
import sympy as sp
from scipy import constants

THIRD = 1.0 / 3.0


def mesh(cells):
    t = np.linspace(0.0, 1.0, cells + 1)
    return t**3 * (4.0 - 3.0 * t)   # fine at the centre and at the edge


def bending_matrix(gradient, mid, nu, thickness):
    """Quadratic form of plate bending, zero slope at centre and edge."""
    cells, nodes = gradient.shape
    points = np.concatenate(([0.0], mid, [1.0]))
    zero = np.zeros((1, nodes))
    slope = np.vstack((zero, gradient, zero))
    gap = np.diff(points)
    radial = np.diff(slope, axis=0) / gap[:, None]
    ratio = np.vstack((gradient[:1] / mid[0],
                       gradient / mid[:, None], zero))
    hoop = 0.5 * (ratio[1:] + ratio[:-1])
    weight = (np.pi * (points[1:] + points[:-1]) * gap)[:, None]
    stiffness = thickness**2 / (12.0 * (1.0 - nu**2))
    cross = radial.T @ (weight * hoop)
    return stiffness * (radial.T @ (weight * radial)
                        + hoop.T @ (weight * hoop)
                        + nu * (cross + cross.T))


def indent(nu, depth, cells=200, residual=0.0, thickness=0.0,
           tip_radius=np.inf, held=1, power=0.5):
    """Minimise the energy with the first 'held' nodes on the indenter.

    residual: initial biaxial stress / E; thickness: h/a for bending
    (zero means pure membrane); power: exponent of the starting shape.
    """
    r = mesh(cells)
    dr = np.diff(r)
    mid = 0.5 * (r[1:] + r[:-1])
    area = 2.0 * np.pi * mid * dr
    rows = np.arange(cells)
    G = np.zeros((cells, cells + 1))
    A = np.zeros((cells, cells + 1))
    G[rows, rows] = -1.0 / dr
    G[rows, rows + 1] = 1.0 / dr
    A[rows, rows] = 0.5 / mid
    A[rows, rows + 1] = 0.5 / mid
    K = np.zeros((cells + 1, cells + 1))
    if thickness > 0.0:
        K = bending_matrix(G, mid, nu, thickness)
    strain0 = residual * (1.0 - nu)
    plane = 1.0 - nu**2
    c = area / plane
    surface = depth - r**2 / (2.0 * tip_radius)
    last = held - 1
    w = surface[last] * (1.0 - r**power) / (1.0 - r[last]**power)
    w[:held] = surface[:held]
    u = np.zeros(cells + 1)
    free_u = np.arange(1, cells)
    free_w = np.arange(held, cells)
    nu_free = len(free_u)

    def state(u, w):
        slope = G @ w
        er = G @ u + 0.5 * slope**2 + strain0
        et = A @ u + strain0
        nr = (er + nu * et) / plane
        nt = (et + nu * er) / plane
        energy = 0.5 * np.sum(area * (nr * er + nt * et)) + 0.5 * w @ K @ w
        return energy, slope, nr, nt

    cross = G.T @ (c[:, None] * A)
    Huu = (G.T @ (c[:, None] * G) + A.T @ (c[:, None] * A)
           + nu * (cross + cross.T))
    energy, slope, nr, nt = state(u, w)
    converged = False
    for _ in range(200):
        gu = G.T @ (area * nr) + A.T @ (area * nt)
        gw = G.T @ (area * nr * slope) + K @ w
        Huw = (G + nu * A).T @ ((c * slope)[:, None] * G)
        k = c * slope**2 + area * np.maximum(nr, 0.0)
        Hww = G.T @ (k[:, None] * G) + K
        H = np.block([
            [Huu[np.ix_(free_u, free_u)], Huw[np.ix_(free_u, free_w)]],
            [Huw[np.ix_(free_u, free_w)].T, Hww[np.ix_(free_w, free_w)]]])
        g = np.concatenate((gu[free_u], gw[free_w]))
        step = -np.linalg.solve(H, g)
        if abs(g @ step) < 1e-12 * energy:
            converged = True
            break
        scale = 1.0
        while scale > 1e-10:
            u_new, w_new = u.copy(), w.copy()
            u_new[free_u] += scale * step[:nu_free]
            w_new[free_w] += scale * step[nu_free:]
            trial = state(u_new, w_new)
            if trial[0] < energy * (1.0 + 1e-14):
                break
            scale *= 0.5
        u, w = u_new, w_new
        energy, slope, nr, nt = trial
    assert converged, "energy minimisation did not converge"
    return dict(r=r, mid=mid, u=u, w=w, nr=nr, nt=nt, slope=slope,
                energy=energy, force=np.sum(gw[:held]), surface=surface)


def sphere_contact(nu, depth, tip_radius):
    """Smallest set of touching nodes without penetration of the sphere."""
    r = mesh(200)
    low = 1
    high = int(np.sum(depth - r**2 / (2.0 * tip_radius) > 0.3 * depth))
    while high - low > 1:
        held = (low + high) // 2
        s = indent(nu, depth, tip_radius=tip_radius, held=held)
        if s["w"][held] < s["surface"][held]:
            low = held
        else:
            high = held
    s = indent(nu, depth, tip_radius=tip_radius, held=high)
    return s, r[high - 1]


# Symbolic variation of the energy density, taken at the closed solution
r_s = sp.symbols("r", positive=True)
nu_s, u_s, du_s, dw_s = sp.symbols("nu u du dw", real=True)
er_s, et_s = du_s + dw_s**2 / 2, u_s / r_s
density = r_s * (er_s**2 + et_s**2 + 2*nu_s*er_s*et_s) / (2*(1 - nu_s**2))
closed = {u_s: 0, du_s: 0,
          dw_s: -sp.Rational(2, 3) * r_s**sp.Rational(-1, 3)}
in_plane = sp.simplify(sp.diff(density, u_s).subs(closed)
                       - sp.diff(sp.diff(density, du_s).subs(closed), r_s))
assert sp.solve(in_plane, nu_s) == [sp.Rational(1, 3)]
vertical = sp.simplify(-2 * sp.pi * sp.diff(density, dw_s).subs(closed)
                       .subs(nu_s, sp.Rational(1, 3)))
assert sp.simplify(vertical - sp.pi / 3) == 0

# Closed law against direct energy minimisation
depth_test = 0.05
fine = indent(THIRD, depth_test)
coarse = indent(THIRD, depth_test, cells=100)
other_start = indent(THIRD, depth_test, power=0.6)
coef = fine["force"] / depth_test**3
coef_coarse = coarse["force"] / depth_test**3
assert abs(coef / (np.pi / 3) - 1) < 1e-3
assert abs(coef - np.pi / 3) < 0.5 * abs(coef_coarse - np.pi / 3)
assert abs(other_start["force"] / fine["force"] - 1) < 1e-5
assert abs(fine["energy"] / (np.pi * depth_test**4 / 12) - 1) < 1e-3
shape_error = np.max(np.abs(fine["w"] / depth_test
                            - (1 - fine["r"]**(2 / 3))))
assert shape_error < 1e-3
u_scaled = np.max(np.abs(fine["u"])) / depth_test**2
assert u_scaled < 1e-3
outer = fine["mid"] > 0.01
nr_law = depth_test**2 / 4 * fine["mid"]**(-2 / 3)
assert np.max(np.abs(fine["nr"] / nr_law - 1)[outer]) < 5e-3
assert np.max(np.abs(fine["nt"] / fine["nr"] - THIRD)[outer]) < 5e-3

# Another Poisson ratio must give another coefficient and in-plane motion
low_nu = indent(0.1, depth_test)
coef_low = low_nu["force"] / depth_test**3
u_low = np.max(np.abs(low_nu["u"])) / depth_test**2
assert abs(coef_low - np.pi / 3) > 0.05 and u_low > 10 * u_scaled

# Solver parts for bending and residual stress, in their linear limits
h_test, small = 0.05, 5e-4
plate = indent(THIRD, small, thickness=h_test)
rigidity = h_test**2 / (12 * (1 - THIRD**2))
plate_ratio = plate["force"] / (16 * np.pi * rigidity * small)
assert abs(plate_ratio - 1) < 0.01
disc = indent(THIRD, 1e-5, residual=1e-3, held=60)
disc_law = 2 * np.pi * 1e-3 * 1e-5 / np.log(1 / disc["r"][59])
disc_ratio = disc["force"] / disc_law
assert abs(disc_ratio - 1) < 0.01

# Worked example: free-standing nickel film, rough typical values
E, nu_ni = 200e9, 0.31
h, a, w0, R = 100e-9, 100e-6, 2e-6, 10e-6
yield_stress, mismatch, density_ni = 1e9, 1e-5, 8900.0
d = w0 / a
force = np.pi * E * h * w0**3 / (3 * a**2)
edge = E * d**2 / 4
yield_radius = a * (edge / yield_stress)**1.5
point = indent(THIRD, d)
assert abs(point["force"] * E * h * a / force - 1) < 1e-3


def change(solution):
    return 100 * (solution["force"] / point["force"] - 1)


real_nu = change(indent(nu_ni, d))
bending = change(indent(THIRD, d, thickness=h / a))
tip, contact = sphere_contact(THIRD, d, R / a)
tip_change = change(tip)
peak = E * np.max(tip["nr"])
tip_slope = np.max(np.abs(tip["slope"]))
residuals = [1e6, 10e6, 100e6]
residual_changes = [change(indent(THIRD, d, residual=s / E))
                    for s in residuals]
thermal = E * mismatch / (1 - nu_ni)
weight = density_ni * constants.g * np.pi * a**2 * h

print("TESTS (dimensionless)")
print(f"F a^2/(E h w0^3), closed law pi/3: {np.pi/3:.5f}")
print(f"same, energy minimum, 100 cells: {coef_coarse:.5f}")
print(f"same, energy minimum, 200 cells: {coef:.5f}")
print(f"largest shape error / w0: {shape_error:.1e}")
print(f"largest |u| a/w0^2 at nu=1/3: {u_scaled:.1e}")
print(f"largest |u| a/w0^2 at nu=0.1: {u_low:.1e}")
print(f"F a^2/(E h w0^3) at nu=0.1: {coef_low:.4f}")
print(f"linear plate force, solver/formula: {plate_ratio:.4f}")
print(f"linear tension force, solver/formula: {disc_ratio:.4f}")
print("NICKEL FILM, INPUTS (rough typical values)")
print(f"Young modulus: {E/1e9:.0f} GPa")
print(f"Poisson ratio of nickel: {nu_ni:.2f}")
print(f"thickness: {h*1e9:.0f} nm")
print(f"membrane radius: {a*1e6:.0f} um")
print(f"central depth: {w0*1e6:.1f} um")
print(f"probe radius: {R*1e6:.0f} um")
print(f"yield stress, nanocrystalline film: {yield_stress/1e9:.1f} GPa")
print(f"thermal expansion mismatch: {mismatch*1e6:.0f} ppm/K")
print(f"mass density: {density_ni:.0f} kg/m3")
print("IDEAL LAW (nu = 1/3)")
print(f"depth/radius: {d:.3f}")
print(f"depth/thickness: {w0/h:.0f}")
print(f"force: {force*1e6:.2f} uN")
print(f"force, converted: {force*1e9:.0f} nN")
print(f"force at half the depth: {force/8*1e6:.2f} uN")
print(f"tangent stiffness 3F/w0: {3*force/w0:.1f} N/m")
print(f"stored energy F w0/4: {force*w0/4*1e12:.2f} pJ")
print(f"radial stress at edge: {edge/1e6:.1f} MPa")
print(f"hoop stress at edge: {edge/3e6:.2f} MPa")
print(f"radius where ideal radial stress = yield: "
      f"{yield_radius*1e6:.3f} um")
print("NEGLECTED EFFECTS, each alone, at the same depth")
print(f"force change, nickel Poisson ratio: {real_nu:+.1f} %")
print(f"force change, bending stiffness: {bending:+.1f} %")
print(f"force change, spherical probe: {tip_change:+.1f} %")
print(f"contact radius of probe, bending neglected: {contact*a*1e6:.1f} um")
print(f"peak radial stress under probe, bending neglected: {peak/1e6:.0f} MPa")
print(f"largest mid-cell slope with probe: {tip_slope:.3f}")
for s, value in zip(residuals, residual_changes):
    print(f"force change, residual stress {s/1e6:.0f} MPa: {value:+.0f} %")
print(f"thermal stress per kelvin: {thermal/1e6:.1f} MPa/K")
print(f"film weight / force: {weight/force:.1e}")
print("PASS")
```

Printed output:

```
TESTS (dimensionless)
F a^2/(E h w0^3), closed law pi/3: 1.04720
same, energy minimum, 100 cells: 1.04815
same, energy minimum, 200 cells: 1.04748
largest shape error / w0: 6.9e-05
largest |u| a/w0^2 at nu=1/3: 2.3e-04
largest |u| a/w0^2 at nu=0.1: 2.9e-02
F a^2/(E h w0^3) at nu=0.1: 0.9049
linear plate force, solver/formula: 0.9999
linear tension force, solver/formula: 1.0001
NICKEL FILM, INPUTS (rough typical values)
Young modulus: 200 GPa
Poisson ratio of nickel: 0.31
thickness: 100 nm
membrane radius: 100 um
central depth: 2.0 um
probe radius: 10 um
yield stress, nanocrystalline film: 1.0 GPa
thermal expansion mismatch: 10 ppm/K
mass density: 8900 kg/m3
IDEAL LAW (nu = 1/3)
depth/radius: 0.020
depth/thickness: 20
force: 16.76 uN
force, converted: 16755 nN
force at half the depth: 2.09 uN
tangent stiffness 3F/w0: 25.1 N/m
stored energy F w0/4: 8.38 pJ
radial stress at edge: 20.0 MPa
hoop stress at edge: 6.67 MPa
radius where ideal radial stress = yield: 0.283 um
NEGLECTED EFFECTS, each alone, at the same depth
force change, nickel Poisson ratio: -1.7 %
force change, bending stiffness: +13.3 %
force change, spherical probe: +6.8 %
contact radius of probe, bending neglected: 0.8 um
peak radial stress under probe, bending neglected: 535 MPa
largest mid-cell slope with probe: 0.076
force change, residual stress 1 MPa: +2 %
force change, residual stress 10 MPa: +25 %
force change, residual stress 100 MPa: +227 %
thermal stress per kelvin: 2.9 MPa/K
film weight / force: 1.6e-05
PASS
```
